# Wavevector reversal, relaxon parity, heat conduction and phonon viscosity

A crystal of $N$ cells and volume $V$ vibrates about equilibrium. A phonon is labelled $\mu=(\mathbf q,s)$, its partner is $-\mu=(-\mathbf q,s)$, and $P$ is the operation $(P\phi)_\mu=\phi_{-\mu}$. Populations $n_\mu$ obey the linearised Boltzmann equation, with three-phonon collisions at lowest (Born) order; coherences between branches are left out. With $\bar n_\mu$ the Bose occupation at temperature $T$, define

$$S_\mu=\sqrt{\bar n_\mu(\bar n_\mu+1)},\qquad n_\mu-\bar n_\mu=S_\mu\phi_\mu .$$

In a homogeneous crystal $\dot\phi=-\Omega\phi$. The eigenvectors of the collision matrix, $\Omega\theta_\alpha=\theta_\alpha/\tau_\alpha$, are the relaxons. The problem asks which of them carry heat and which carry viscosity.

## (a) Reversing one phonon

**How do frequency, polarisation and velocity change under $\mathbf q\to-\mathbf q$, and where does time reversal enter?**

**Solution.** For real force constants $\Phi$ between atoms $\kappa,\kappa'$ in cells separated by $\mathbf R$,

$$D_{\kappa i,\kappa'j}(\mathbf q)=\sum_{\mathbf R}\frac{\Phi_{\kappa i,\kappa'j}(\mathbf R)}{\sqrt{m_\kappa m_{\kappa'}}}e^{i\mathbf q\cdot\mathbf R},\qquad D(\mathbf q)e_\mu=\omega_\mu^2e_\mu .$$

Since $\Phi$ is real, $D(-\mathbf q)=D(\mathbf q)^*$. Conjugating the eigenvalue equation gives $D(-\mathbf q)e_\mu^*=\omega_\mu^2e_\mu^*$. Hence

$$\omega_{-\mu}=\omega_\mu,\qquad e_{-\mu}=e^{i\gamma_\mu}e_\mu^* ,$$

where $\gamma_\mu$ is an arbitrary phase. In a degenerate level the polarisations at $-\mathbf q$ are chosen in this way.

Differentiate $e^\dagger De=\omega^2$. The derivatives of $e$ contribute $\omega^2\nabla(e^\dagger e)=0$, so $\mathbf v_\mu=e_\mu^\dagger(\nabla D)e_\mu/2\omega_\mu$. Differentiating $D(-\mathbf q)=D(\mathbf q)^*$ gives $(\nabla D)(-\mathbf q)=-(\nabla D(\mathbf q))^*$, and therefore

$$\mathbf v_{-\mu}=-\mathbf v_\mu .$$

Spatial inversion was not used. Time reversal was: it forbids a force linear in velocity, $A\dot u$ with $A$ real and antisymmetric. For $u\propto e^{-i\omega t}$ such a force adds $i\omega\tilde A$ to $D$, where $\tilde A$ is $A$ divided by the root masses. Conjugation changes the sign of this term, so $\mathbf q$ and $-\mathbf q$ no longer share one equation.

## (b) Reversing a collision

**Show that the strength of $\mu+\mu'\leftrightarrow\mu''$ is unchanged when all three wavevectors are reversed.**

**Solution.** Let the cubic energy be a sum over cells $l$ and bonds $b$,

$$H_3=\frac16\sum_{lb}T^b_{ijk}\Delta^i_{lb}\Delta^j_{lb}\Delta^k_{lb},$$

with $T^b$ real and symmetric, and $\Delta_{lb}$ the displacement of the bond's head minus that of its tail. In phonon operators,

$$\Delta_{lb}=\frac1{\sqrt N}\sum_\mu\left(F_{\mu b}e^{i\mathbf q\cdot\mathbf R_l}a_\mu+\text{h.c.}\right),$$

$$F_{\mu b}=\sqrt{\frac{\hbar}{2\omega_\mu}}\left(\frac{e_{\mu,\rm head}}{\sqrt{m_{\rm head}}}e^{i\mathbf q\cdot\mathbf R_b}-\frac{e_{\mu,\rm tail}}{\sqrt{m_{\rm tail}}}\right),$$

where $\mathbf R_b$ is the cell offset of the head. The term $a^\dagger_{\mu''}a_{\mu'}a_\mu$ arises in six orderings, which cancel the $1/6$. The sum over cells gives $N$ if $\mathbf q+\mathbf q'-\mathbf q''$ is a reciprocal vector $\mathbf G$, and zero otherwise. With $N^{-3/2}$ from the three displacements, the coefficient is $N^{-1/2}\mathcal V$, where

$$\mathcal V=\sum_bT^b_{ijk}F^i_{\mu b}F^j_{\mu'b}F^{k*}_{\mu''b}.$$

The golden rule, with $\delta(\hbar\omega)=\delta(\omega)/\hbar$, gives the forward rate $K\,n_\mu n_{\mu'}(n_{\mu''}+1)$ with

$$K=\frac{2\pi}{\hbar^2N}|\mathcal V|^2\,\delta(\omega_\mu+\omega_{\mu'}-\omega_{\mu''}).$$

By part (a), $F_{-\mu b}=e^{i\gamma_\mu}F_{\mu b}^*$. Because $T^b$ is real, reversal turns $\mathcal V$ into $\mathcal V^*$ times a phase. Neither $|\mathcal V|^2$ nor the frequencies change, so $K$ is invariant.

## (c) The collision matrix and its eigenvectors

**Derive $\Omega$ and find what part (b) implies for the relaxons.**

**Solution.** The net rate of one process is

$$J=K[n n'(n''+1)-n''(n+1)(n'+1)].$$

In equilibrium $(\bar n+1)/\bar n=e^{\hbar\omega/k_BT}$. Since $\omega+\omega'=\omega''$, the two products have a common value $Q$. Multiplying them gives $Q^2=S^2S'^2S''^2$, so $Q=SS'S''$.

The derivatives of $J/K$ at equilibrium are

$$\frac{\partial(J/K)}{\partial n}=\frac Q{\bar n}-\frac Q{\bar n+1}=\frac Q{S^2},\qquad
\frac{\partial(J/K)}{\partial n''}=\frac Q{\bar n''+1}-\frac Q{\bar n''}=-\frac Q{S''^2},$$

and the derivative for $n'$ has the form of the first. With $\delta n=S\phi$,

$$\delta J=KQ\left(\frac{\phi}{S}+\frac{\phi'}{S'}-\frac{\phi''}{S''}\right)=KQ\,\chi\cdot\phi ,$$

where the vector $\chi$ has entries $1/S$, $1/S'$ and $-1/S''$ at the three phonons. Each forward event removes $\mu$ and $\mu'$ and creates $\mu''$. Dividing the population changes by $S$ gives $\dot\phi=-\chi\,\delta J$. Summing over ordered pairs counts each process twice, hence

$$\Omega=\frac12\sum_{\mu\mu'\mu''}K\,SS'S''\,\chi\chi^{\mathsf T}.$$

Terms with $\mu=\mu'$ have vanishing weight at large $N$. The matrix is real and symmetric, and $\phi\cdot\Omega\phi\ge0$ because each term is a square with a non-negative factor.

Since $S$ is even, $P\chi$ is the vector of the reversed process. That process has the same $K$ and is also in the sum, so relabelling gives

$$P\Omega P=\Omega,\qquad P\Omega=\Omega P .$$

If $\theta$ is a relaxon, $P\theta$ is one with the same rate. In a non-degenerate level $P\theta=p\theta$, and $P^2=1$ leaves $p=\pm1$: the relaxon is even or odd. In a degenerate level $\theta$ may be mixed, but $(\theta\pm P\theta)/2$ lie in the same level, so relaxons of definite parity can be chosen. Sums over a whole level do not depend on this choice.

Born order matters here. For elastic scattering, time reversal by itself relates the rate $\mu\to\nu$ to the rate $-\nu\to-\mu$, which says $P\Omega P=\Omega^{\mathsf T}$. The commutation also needs $\Omega=\Omega^{\mathsf T}$, which at Born order follows from the Hermitian interaction.

## (d) Energy and drift

**Find the parity and the decay of the vectors that describe a temperature change and a uniform drift.**

**Solution.** With $x=\hbar\omega/k_BT$, $d\bar n/dx=-S^2$. A temperature change gives $\delta n=S^2\hbar\omega\,\delta T/k_BT^2$, that is, $\phi\propto S\omega$. Let $\theta^0$ be this vector normalised. It is even, and $\chi\cdot(S\omega)=\omega+\omega'-\omega''=0$, so it does not decay.

A drift velocity $\mathbf u$ replaces $\hbar\omega$ by $\hbar\omega-\hbar\mathbf q\cdot\mathbf u$ in the Bose function. To first order $\phi=S\hbar\mathbf q\cdot\mathbf u/k_BT$, which is odd. For this vector $\chi\cdot(S\mathbf q)=\mathbf q+\mathbf q'-\mathbf q''=\mathbf G$. Normal processes ($\mathbf G=0$) conserve the drift and Umklapp processes damp it.

Oddness requires a matching convention for $\mathbf q$. Inside the Brillouin zone the shortest representative is odd by itself. On a zone face several representatives are equally short; their average is used, which restores $\mathbf q_{-\mu}=-\mathbf q_\mu$. For a process that touches a face, the sum $\mathbf q+\mathbf q'-\mathbf q''$ of such averages need not be a reciprocal vector; the faces have vanishing weight on a fine mesh.

## (e) Which relaxons conduct heat?

**Derive the conductivity for a small uniform temperature gradient.**

**Solution.** In the steady state $\mathbf v\cdot\nabla\bar n$ equals the collision term $-S\,\Omega\phi$. Using $d\bar n/dT$ from part (d) and dividing by $S$,

$$\Omega\phi=-\frac{S\hbar\omega v_j}{k_BT^2}\,\partial_jT=-\sqrt{\frac V{k_BT^2}}\;b_j\,\partial_jT,\qquad b_j=\frac{S\hbar\omega v_j}{\sqrt{Vk_BT^2}} .$$

The heat flux is

$$J_i=\frac1V\sum_\mu\hbar\omega v_iS\phi=\sqrt{\frac{k_BT^2}V}\;b_i\cdot\phi .$$

The square roots cancel. Expanding in relaxons, with $J_i=-\kappa_{ij}\partial_jT$,

$$\kappa_{ij}=\sum_{\alpha\ne0}\tau_\alpha\,(b_i\cdot\theta_\alpha)(b_j\cdot\theta_\alpha).$$

Here $b_i$ is odd, because $S$ and $\omega$ are even and $\mathbf v$ is odd. It therefore has no overlap with the even energy mode $\theta^0$, so the steady equation can be solved although $\Omega$ has that zero mode, and $\alpha=0$ is left out of the sum. As $P$ preserves scalar products, $b_i\cdot\theta_\alpha=(Pb_i)\cdot(P\theta_\alpha)=-p_\alpha\,b_i\cdot\theta_\alpha$, which vanishes for $p_\alpha=+1$. Within this description only odd relaxons conduct heat. Odd parity is necessary, not sufficient: the overlap may still vanish for another reason.

*Limit of normal processes.* If Umklapp is absent, $S\mathbf q$ is an odd zero mode. Its overlap with $b_i$ is proportional to $\sum_\mu S^2\omega v_iq_j$. For a single isotropic branch with $\mathbf v$ parallel to $\mathbf q$, this sum is positive for $i=j$, and $\kappa$ diverges. A finite $\kappa$ therefore requires that no odd zero mode overlaps the heat flux.

## (f) Which relaxons carry viscosity?

**Derive the response of the crystal-momentum flux to a prescribed drift gradient.**

**Solution.** Let $\mathbf u(\mathbf r)$ vary slowly. The streaming term of the drifting population is $S^2\hbar q_kv_l\,\partial_lu_k/k_BT$. Dividing by $S$ gives the drive

$$\sqrt{\frac V{k_BT}}\;b_{kl}\,\partial_lu_k,\qquad b_{kl}=\frac{S\hbar q_kv_l}{\sqrt{Vk_BT}} .$$

A product of two odd factors and $S$ is even, so $b_{kl}$ may overlap $\theta^0$. There $\Omega$ has no inverse and no steady solution exists. Physically, compressing the drift field heats the phonon gas: a term $S\hbar\omega\,\partial_tT/k_BT^2\propto\theta^0$ balances that part. What remains is

$$\bar b_{kl}=b_{kl}-\theta^0(\theta^0\cdot b_{kl}),\qquad \Omega\phi=-\sqrt{\frac V{k_BT}}\;\bar b_{kl}\,\partial_lu_k .$$

The local temperature is defined by the energy density, so $\theta^0\cdot\phi=0$. The momentum flux is

$$\Pi_{ij}=\frac1V\sum_\mu\hbar q_iv_jS\phi=\sqrt{\frac{k_BT}V}\;\bar b_{ij}\cdot\phi=-\eta_{ijkl}\,\partial_lu_k ,$$

$$\eta_{ijkl}=\sum_{\alpha\ne0}\tau_\alpha\,(\bar b_{ij}\cdot\theta_\alpha)(\bar b_{kl}\cdot\theta_\alpha).$$

The argument of part (e), with the opposite sign for $P\bar b$, removes the odd relaxons. Viscosity is carried by even relaxons other than the energy mode.

Umklapp damping of the drift adds $-\Omega(S\mathbf q)\cdot\hbar\mathbf u/k_BT$ to the equation. This term is odd, so it changes the heat flux and leaves $\Pi_{ij}$ alone. In the normal-process limit the zero mode $S\mathbf q$ likewise does not enter $\eta$.

## (g) Cross response and the single-mode approximation

**Can a drift gradient drive a heat flux? What becomes of parity if $\Omega$ is replaced by its diagonal?**

**Solution.** The cross coefficient is proportional to $\sum_{\alpha\ne0}\tau_\alpha(b_i\cdot\theta_\alpha)(\bar b_{kl}\cdot\theta_\alpha)$. In every term one factor is zero, so this response vanishes.

Crystal symmetry alone would not ensure this in zincblende. Its point group consists of permutations of the axes combined with an even number of sign changes. These leave the product $xyz$ unchanged, so a third-rank tensor with equal $xyz$-type components is allowed.

In the single-mode approximation $\Omega$ has entries $\Gamma_\mu=\Gamma_{-\mu}$ on its diagonal and nothing else. A single phonon with $-\mu\ne\mu$ is then an eigenvector without parity, and it can contribute to both coefficients. The pair may equally be combined into $\theta_\pm=(\delta_\mu\pm\delta_{-\mu})/\sqrt2$. For an odd drive, $b\cdot\theta_+=0$ and $b\cdot\theta_-=\sqrt2\,b_\mu$, so $\theta_-$ contributes $2b_\mu^2/\Gamma_\mu$, the sum of the two phonon terms. For an even drive the roles are exchanged. Here parity is a choice of basis; off-diagonal collisions that couple $\mu$ and $-\mu$, directly or through other phonons, split the pair and make it a property of the relaxons.

## (h) A crystal without inversion

**Evaluate the coefficients for a GaAs-like spring model at 300 K and test the selection rule.**

**Solution.** Zincblende suits the question because it has no inversion centre that could supply the parity. The rough parameters are a lattice constant of 0.565 nm, springs of 110 N/m between nearest neighbours and 6 N/m between second neighbours. The nearest-neighbour bond energy is $\tfrac12ks^2+\tfrac16gs^3$ in the stretch $s$, with $g=-8k/d$ and $d$ the bond length. Second-neighbour springs enter the harmonic part only.

At $\mathbf q=0$ the four bonds give $\sum_b\hat b_i\hat b_j=\tfrac43\delta_{ij}$. The reduced mass is $69.72\times74.92/144.64=36.11$ u $=5.997\times10^{-26}$ kg, so

$$\frac{\omega}{2\pi}=\frac1{2\pi}\sqrt{\frac{4\times110\ \text{N/m}}{3\times5.997\times10^{-26}\ \text{kg}}}=7.87\ \text{THz}.$$

In a crystal whose inversion exchanges the two atoms, inversion followed by time reversal returns $\mathbf q$ to itself, and a non-degenerate mode has equal weight on both. Here the weights differ by up to 0.43 of the total, and by 0.04 for the median mode. Inversion is broken only by the 7 % mass difference: equal masses change the transport coefficients by less than 0.3 %. The breaking is nevertheless far above rounding, which is the level at which parity is tested below.

On a $5\times5\times5$ mesh there are $125\times6-3=747$ modes, the three translations being removed. The 124 points other than $\mathbf q=0$ form 62 pairs, giving $62\times6=372$ odd and 372 even combinations. The three optical modes at $\mathbf q=0$ are even, which makes 375. Diagonalising $\Omega$ gives the same counts, 372 and 375.

The energy delta function is replaced by a Gaussian of width 0.4 THz. The energy mode then decays at 0.25 % of the mean phonon rate, and this error is removed by projecting the mode out. Polarisations at $\mathbf q$ and $-\mathbf q$ are computed independently, yet $\Omega$ and $P\Omega P$ agree to rounding. Of the relaxons, 299 are separated from their neighbours by more than $10^{-5}$ of the largest rate; their parities equal $\pm1$ to rounding.

Because coherences are left out, the coefficients depend on which polarisations are chosen in degenerate levels. The values below fix them with a small real perturbation; circular polarisations lower $\kappa$ by 3 %, the shear viscosity by 6 % and the longitudinal one by 3 % on this mesh, while the parity rule holds for each choice. The convention on zone faces also matters: taking one shortest image at $\mathbf q$ and its negative at $-\mathbf q$, in place of the average, raises the shear viscosity by about 3 % here and by 1 % on a $7\times7\times7$ mesh. Averaged over the cubic axes, they are:

| | $\kappa$, W/(m K) | $\eta_{xyxy}$, µPa s | $\eta_{xxxx}$, µPa s |
|---|---|---|---|
| direct solution | 9.43 | 203 | 373 |
| odd relaxons | 9.43 | 0 | 0 |
| even relaxons | 0 | 203 | 373 |
| single-mode | 8.98 | 207 | 335 |

The zeros hold to rounding. The direct solution solves the steady linear equation without relaxons. Relative to it, the single-mode approximation changes $\kappa$ by $8.979/9.427-1=-4.8\,\%$, the shear viscosity by $+2.2\,\%$ and the longitudinal one by $-10\,\%$. On a $7\times7\times7$ mesh these differences become $-8.8\,\%$, $+1.2\,\%$ and $-7.5\,\%$, so only their rough size is meaningful.

The largest contribution to $\kappa$ comes from three nearly degenerate odd relaxons with lifetimes of 99 ps, which together carry 29 %. For shear viscosity it comes from a cluster of even relaxons with lifetimes near 97 ps, which carries almost half. Ninety per cent of $\kappa$ needs 50 relaxons, and of the shear viscosity 37. These figures belong to the coarse mesh: on a $7\times7\times7$ mesh the leading groups have 43 ps and 18 % for $\kappa$, and 147 ps and 27 % for shear viscosity. Their parities are unchanged. Narrowing the broadening to 0.3 THz on the coarse mesh lengthens the leading lifetimes by about 9 %.

**Breaking time reversal.** Adding a real stiffening of the relative Ga–As motion, one tenth of the squared optical frequency, leaves the parity intact to rounding. An imaginary Hermitian part of equal strength, which violates $D(-\mathbf q)=D(\mathbf q)^*$, is then added as an artificial stand-in for a velocity-dependent force. Frequencies at $\pm\mathbf q$ now differ by up to 2.5 % of the highest frequency, and $\Omega-P\Omega P$ has 3.6 % of the norm of $\Omega$. The largest cross response is 0.25 % of the geometric mean of the two direct responses. The selection rule has failed.

**Accuracy and the real material.** The transport values are not converged. At fixed broadening, a $7\times7\times7$ mesh raises $\kappa$ by 42 % to 13.4 W/(m K), the shear viscosity by 18 % and the longitudinal one by 34 %. Narrowing the broadening to 0.3 THz on that mesh adds a further 5 to 7 %. Measured conductivities of GaAs near 300 K are roughly 45 W/(m K), about three times the finer-mesh value. The harmonic springs are one plausible cause: without bond-bending forces, transverse sound along a cube axis travels at 2.0 km/s in the model, against about 3.3 km/s in GaAs. The rough cubic force and the few long-wavelength phonons on the mesh are others. Their effects are not separated here.

Real GaAs contains two Ga isotopes, whose disorder lowers the model's $\kappa$ by 1.2 % on the coarse mesh and by 1.5 % on the finer one. Cubic forces on second neighbours, given the same rule $g=-8k/d$ with their own $k$ and $d$, would change $\kappa$ by $+8\,\%$ and the shear viscosity by $-19\,\%$ on the coarse mesh; this was not repeated on the finer one. The neglected polar splitting is 0.6 THz when estimated from rough effective charges, and about 0.7 THz from the measured dielectric constants of GaAs; its effect on transport was not computed, nor was four-phonon scattering. The largest ratio of a phonon's decay rate to its angular frequency is 2.5 %, so the phonons are well-defined oscillations.

Nor is this model hydrodynamic at 300 K. The initial decay rate of a drift, averaged over the axes, has the inverse 7.7 ps (7.5 ps on the finer mesh), far shorter than the lifetimes of the leading relaxons. The viscosity is a well-defined response coefficient, but Umklapp begins to destroy a drift long before those relaxons have settled. Viscous phonon flow requires the opposite order of times. The remaining values are in the numerical output.

## Calculated quantities

```
temperature: 300 K
lattice constant: 0.565 nm
Ga mass: 69.72 u
As mass: 74.92 u
near spring: 110 N/m
second-neighbour spring: 6 N/m
bond hardening number -g d/k: 8
energy broadening: 0.4 THz
optical frequency at q=0: 7.871 THz
lowest, mesh 5: 0.9352 THz
highest, mesh 5: 8.296 THz
phonon modes, mesh 5: 747
mesh points tied on zone faces: 12
largest Ga-As weight imbalance: 0.4286
relative frequency asymmetry: 0.0e+00
relative velocity parity error: 0.0e+00
relative parity defect of Omega: 5.1e-16
isolated relaxons tested: 299
their worst 1-|parity|: 2.6e-15
odd relaxons: 372
even relaxons incl. energy mode: 375
kappa, direct solution: 9.427 W/(m K)
  odd sum 9.427, even sum 6.369e-22 W/(m K)
  single-mode approximation: 8.979 W/(m K)
shear viscosity, direct solution: 202.9 uPa s
  odd sum 2.093e-18, even sum 202.9 uPa s
  single-mode approximation: 207.4 uPa s
longitudinal viscosity, direct solution: 372.7 uPa s
  odd sum 2.296e-21, even sum 372.7 uPa s
  single-mode approximation: 334.6 uPa s
relaxons for 90% of kappa: 50
  largest: parity -1.0000, lifetime 99.25 ps, share 10.1 %
relaxons for 90% of shear viscosity: 37
  largest: parity +1.0000, lifetime 97.26 ps, share 14.6 %
heat-momentum cross response, relative: 1.3e-16
drift decay time (inverse mean rate): 7.71 ps
energy-mode leak / mean phonon rate: 2.54e-03
control strength / squared optical frequency: 0.1
  parity defect, real stiffening only: 4.8e-16
  with time reversal broken as well:
  relative frequency asymmetry: 2.50e-02
  relative parity defect of Omega: 3.57e-02
  cross response, relative: 2.46e-03
shift mesh 5 to 7: kappa +42.2, shear +18.3, longitudinal +34.0 %
shift broadening 0.4 to 0.3 THz, mesh 7: kappa +6.7, shear +5.1, longitudinal +5.1 %
effect of Ga isotopes: kappa -1.2, shear -0.8, longitudinal -0.8 %
effect of second-neighbour cubic force: kappa +8.0, shear -18.9, longitudinal -4.5 %
neglected polar LO-TO splitting (Z=2, eps=11): 0.6042 THz
largest phonon decay rate / omega: 0.02516
```
